# Thermally Activated Leakage Can Still Be Tunnelling: Multiphonon Capture in Hafnia Capacitors: a numerical check

```python
"""
Result under test: a trap-assisted current can be thermally activated although
the electron crosses the oxide by tunnelling. Capture rate of an empty trap:
    c = (2/hbar) sum_p Gamma(E_p) f(E_p) L_p ,   E_p = eps + p*hw
L_p   thermal Franck-Condon weight for net emission of p phonons of energy hw
Gamma tunnelling width, Gamma0*exp(-2*integral of kappa), free of temperature
f     Fermi function; eps relaxed trap level; lam = S*hw relaxation energy
Activation energy = -d ln(rate)/d(1/kT) = lattice heat + electron supply heat.
Energies in eV from the cathode Fermi level, lengths in nm, fields in V/nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.linalg import eigh, null_space
from scipy.special import airy, expit, ive

KB = const.k / const.e
HBAR = const.hbar / const.e
# Rough typical parameters of a TiN / hafnium-zirconium oxide / TiN capacitor
THICK, FIELD, PHI, MASS = 8.0, 0.15, 2.0, 0.2
X_TRAP, DEPTH, HW, LAM = 4.0, 1.5, 0.07, 1.19
GAMMA0, AREAL = 0.1, 1e12            # eV, traps per cm2
EPS_OPT, EPS_STATIC = 4.0, 30.0


def kappa_unit(mass):
    """sqrt(2m)/hbar in 1/(nm sqrt(eV))."""
    return np.sqrt(2 * mass * const.m_e * const.e) / const.hbar * 1e-9


def tunnel_exponent(E, a, b, phi=PHI, field=FIELD, mass=MASS):
    """Twice the WKB integral of kappa from a to b under a sloping barrier."""
    ua = np.maximum(phi - field * a - E, 0)
    ub = np.maximum(phi - field * b - E, 0)
    return 4 * kappa_unit(mass) / (3 * field) * (ua**1.5 - ub**1.5)


def lineshape(p, T, S, hw):
    y = hw / (2 * KB * T)
    z = S / np.sinh(y)
    return np.exp(-S / np.tanh(y) + z + p * y) * ive(np.abs(p), z)


def lattice_heat(p, T, S, hw):
    """-d ln L_p / d(1/kT) from the Bessel form."""
    y = hw / (2 * KB * T)
    z = S / np.sinh(y)
    ratio = (ive(np.abs(p - 1), z) + ive(np.abs(p + 1), z)) / (2 * ive(np.abs(p), z))
    return -hw / 2 * (S / np.sinh(y)**2 + p - S * np.cosh(y) / np.sinh(y)**2 * ratio)


def displaced_states(S, size):
    """Eigenvectors of the displaced oscillator in the undisplaced number basis."""
    n = np.arange(size)
    off = -np.sqrt(S * n[1:])
    H = np.diag(n + S) + np.diag(off, 1) + np.diag(off, -1)
    return H, eigh(H)[1]


VECTORS = displaced_states(LAM / HW, 300)[1]


def explicit_events(p, T):
    """Thermal weight of each starting level n times its squared overlap."""
    n = np.arange(max(0, -p), 60)
    weight = np.exp(-n * HW / (KB * T)) * (1 - np.exp(-HW / (KB * T)))
    return n, weight * VECTORS[n, n + p]**2


def explicit_shape(p, T, S, hw):
    assert abs(S - LAM / HW) < 1e-12 and hw == HW
    return np.array([explicit_events(int(q), T)[1].sum() for q in p])


def channels(T, x=X_TRAP, eps=None, phi=PHI, field=FIELD, mass=MASS,
             lam=LAM, hw=HW, shape=lineshape):
    """Phonon-resolved rates (1/s): capture and emission, left and right."""
    if eps is None:
        eps = phi - field * x - DEPTH
    p = np.arange(-int(2.8 / hw), int(4.0 / hw) + 1)
    L = shape(p, T, lam / hw, hw)
    E_in, E_out = eps + p * hw, eps - p * hw
    mu_R = -field * THICK

    def width(E, a, b):
        return GAMMA0 / HBAR * np.exp(-tunnel_exponent(E, a, b, phi, field, mass))

    cL = 2 * width(E_in, 0, x) * expit(-E_in / (KB * T)) * L
    cR = 2 * width(E_in, x, THICK) * expit(-(E_in - mu_R) / (KB * T)) * L
    eL = width(E_out, 0, x) * expit(E_out / (KB * T)) * L
    eR = width(E_out, x, THICK) * expit((E_out - mu_R) / (KB * T)) * L
    return p, E_in, E_out, cL, cR, eL, eR


def steady_rate(cL, cR, eL, eR):
    return (cL * eR - cR * eL) / (cL + cR + eL + eR)


def totals(T, **kw):
    return [a.sum() for a in channels(T, **kw)[3:]]


def current(T, **kw):
    """Current density in A/cm2."""
    return const.e * AREAL * steady_rate(*totals(T, **kw))


def activation(func, T, h=1e-3):
    """-d ln func / d(1/kT) by central difference."""
    return -np.log(func(T / (1 + h)) / func(T / (1 - h))) * KB * T / (2 * h)


# ---- Exact dynamics: trap + discretized empty band + one oscillator --------
# Oscillator quantum = 1; the band starts at -0.5, the relaxed trap level is 0.
S_dyn, nv, gam, step = 2.0, 26, 0.01, 0.125
band = -0.5 + step * (np.arange(64) + 0.5)
H_trap, v_trap = displaced_states(S_dyn, nv)
H = np.zeros((nv * 65, nv * 65))
H[:nv, :nv] = H_trap
for k, e_band in enumerate(band):
    s = slice(nv * (k + 1), nv * (k + 2))
    H[s, s] = np.diag(e_band + np.arange(nv))
    H[:nv, s] = H[s, :nv] = np.sqrt(gam * step / (2 * np.pi)) * np.eye(nv)
energy, U = eigh(H, overwrite_a=True, check_finite=False)
start = U[:nv].T @ v_trap[:, :8]
times = np.linspace(10, 40, 61)
survive = np.array([(np.abs((U[:nv] * np.exp(-1j * energy * t)) @ start)**2).sum(0)
                    for t in times])
rate_n = -np.polyfit(times, np.log(survive), 1)[0]
boltz = np.exp(-1.5 * np.arange(8))
dyn_cold, dyn_warm = rate_n[0] / gam, (boltz @ rate_n) / boltz.sum() / gam
open_p = np.arange(-7, 1)
rule_cold = np.exp(-S_dyn)
rule_warm = lineshape(open_p, 1 / (1.5 * KB), S_dyn, 1.0).sum()
# 5 percent covers corrections of higher order in width/quantum and transients
assert abs(dyn_cold / rule_cold - 1) < 0.05
assert abs(dyn_warm / rule_warm - 1) < 0.05

# ---- Lineshape, detailed balance, heat of one channel, classical limit -----
T0 = 350.0
S0 = LAM / HW
ps = np.arange(-5, 41)
assert np.allclose(explicit_shape(ps, T0, S0, HW), lineshape(ps, T0, S0, HW),
                   rtol=1e-6, atol=0)
eps0 = PHI - FIELD * X_TRAP - DEPTH
tot_exp = totals(T0, shape=explicit_shape)
assert abs(tot_exp[0] / tot_exp[2] / (2 * np.exp(-eps0 / (KB * T0))) - 1) < 1e-5
nbar = 1 / np.expm1(HW / (KB * T0))
for q in (-2, 1, 6):
    n, ev = explicit_events(q, T0)
    excess = HW * ((n * ev).sum() / ev.sum() - nbar)
    assert abs(excess - lattice_heat(q, T0, S0, HW)) < 1e-6
soft, T_hot, gap = 0.002, 400.0, 0.1
marcus = np.exp(-(LAM - gap)**2 / (4 * LAM * KB * T_hot)) / np.sqrt(
    4 * np.pi * LAM * KB * T_hot)
assert abs(lineshape(round(gap / soft), T_hot, LAM / soft, soft) / soft / marcus - 1) < 0.01
L_cold = lineshape(np.array([0, 1]), 50.0, S0, HW)
assert np.allclose(L_cold, np.exp(-S0) * np.array([1, S0]), rtol=1e-3)

# ---- Activation identity against explicit overlaps -------------------------
p, E_in, E_out, cL, cR, eL, eR = channels(T0)
w = cL / cL.sum()
heat_lat = (w * lattice_heat(p, T0, S0, HW)).sum()
heat_el = (w * E_in * expit(E_in / (KB * T0))).sum()
Ea_capture = activation(lambda T: totals(T, shape=explicit_shape)[0], T0)
assert abs(Ea_capture - heat_lat - heat_el) < 1e-4

# ---- Tunnelling tail and attenuation against Airy functions ----------------
scale = (FIELD / kappa_unit(MASS))**(2 / 3)


def airy_tail(E, x):
    return (airy((PHI - FIELD * x - E) / scale)[2] / airy((PHI - E) / scale)[2])**2


wkb_tail = np.exp(-tunnel_exponent(0.0, 0, X_TRAP))
prefactor = np.sqrt(PHI / (PHI - FIELD * X_TRAP))
assert abs(airy_tail(0.0, X_TRAP) / (prefactor * wkb_tail) - 1) < 0.02


def attenuation(T):
    a, b = (totals(T, x=X_TRAP + d, eps=eps0)[0] for d in (-0.05, 0.05))
    return np.log(a / b) / 0.1


low = E_in < 1.0
supply = (expit(-E_in / (KB * T0)) * lineshape(p, T0, S0, HW))[low]
a, b = ((supply * airy_tail(E_in[low], X_TRAP + d)).sum() for d in (-0.05, 0.05))
att_airy = np.log(a / b) / 0.1
assert abs(att_airy / attenuation(T0) - 1) < 0.02

# ---- Steady current against the null vector of the master equation ---------
tot = totals(T0)
c_all, e_all = tot[0] + tot[1], tot[2] + tot[3]
occ = null_space(np.array([[-c_all, e_all], [c_all, -e_all]]) / (c_all + e_all))[:, 0]
occ = occ / occ.sum()
assert abs((occ[1] * tot[3] - occ[0] * tot[1]) / steady_rate(*tot) - 1) < 1e-8

# ---- Arrhenius plot, elastic control, over-barrier share -------------------
T_fit = np.linspace(300, 400, 11)
beta = 1 / (KB * T_fit)
lnJ = np.log([current(T) for T in T_fit])
line = np.polyfit(beta, lnJ, 1)
Ea_fit = -line[0]
r2 = np.corrcoef(beta, lnJ)[0, 1]**2
lowering = np.sqrt(const.e * FIELD * 1e9 / (4 * np.pi * const.epsilon_0 * EPS_OPT))
schottky_fake = -np.polyfit(beta, lnJ - 2 * np.log(T_fit), 1)[0] + lowering
Ea_elastic = activation(lambda T: current(T, lam=0.0), T0)
Ea_cold = activation(current, 50.0)
assert r2 > 0.99 and Ea_fit > 0.1
assert abs(Ea_elastic) < 0.1 * Ea_fit and abs(Ea_cold) < 0.1 * Ea_fit
hot = channels(400.0)
over_in = hot[3][hot[1] > PHI].sum() / hot[3].sum()
over_out = hot[6][hot[2] > PHI - FIELD * X_TRAP].sum() / hot[6].sum()
assert over_in < 1e-6 and over_out < 1e-6
Ea_near = activation(lambda T: totals(T, x=1.0, eps=eps0)[0], T0)
Ea_far = activation(lambda T: totals(T, eps=eps0)[0], T0)

# ---- Competing and neglected effects ---------------------------------------
richardson = 4 * np.pi * const.e * const.m_e * const.k**2 / const.h**3 * 1e-4


def trap_free(T, lo=-5.0, hi=5.0):
    """Current without traps in A/cm2, free-electron supply, WKB transmission."""
    E = np.linspace(lo, hi, 40001)
    logs = np.logaddexp(0, -E / (KB * T)) - np.logaddexp(
        0, -(E + FIELD * THICK) / (KB * T))
    trans = np.exp(-tunnel_exponent(E, 0, THICK))
    return -richardson * T / KB * trapezoid(trans * -logs, E)


over_top = trap_free(400.0, PHI, PHI + 2)
assert abs(over_top / (richardson * 400.0**2 * np.exp(-PHI / (KB * 400))) - 1) < 0.01
thermionic = richardson * 400.0**2 * np.exp(-(PHI - lowering) / (KB * 400))
direct = trap_free(300.0)
assert direct < 0.1 * current(50.0) and thermionic < 1e-3 * current(400.0)
t400 = totals(400.0)
pf_rate = HW / (2 * np.pi * HBAR) * np.exp(-(DEPTH - 2 * lowering) / (KB * 400))
pf_factor = steady_rate(t400[0], t400[1], t400[2], t400[3] + pf_rate) / steady_rate(*t400)
xs = np.linspace(1e-4, X_TRAP, 40001)
image = const.e * 1e9 / (16 * np.pi * const.epsilon_0 * EPS_OPT) * (
    1 / xs + 1 / (THICK - xs))
u_img = np.maximum(PHI - FIELD * xs - image, 0)
exp_img = 2 * kappa_unit(MASS) * trapezoid(np.sqrt(u_img), xs)
image_factor = np.exp(tunnel_exponent(0.0, 0, X_TRAP) - exp_img)
dF = const.e * AREAL * 1e4 / (const.epsilon_0 * EPS_STATIC) * 1e-9
field_factor = current(T0, field=FIELD + dF) / current(T0)
Ea_350 = activation(current, T0)
Ea_drift = activation(lambda T: current(T, phi=PHI - 1e-4 * (T - T0)), T0)
Ea_soft = activation(lambda T: current(T, hw=0.04), T0)

# ---- Output ----------------------------------------------------------------
print(f"film {THICK} nm, field {FIELD*10:.2f} MV/cm, bias {FIELD*THICK:.2f} V")
print(f"barrier {PHI} eV, mass {MASS} m_e, trap at {X_TRAP} nm, depth {DEPTH} eV")
print(f"phonon {HW} eV, relaxation {LAM} eV, S = {S0:.2f}")
print(f"Gamma0 {GAMMA0} eV, areal trap density {AREAL:.1e} cm^-2")
print(f"relative permittivity: optical {EPS_OPT}, static {EPS_STATIC}")
print(f"relaxed trap level {eps0:.3f} eV from cathode Fermi level")
print(f"exact dynamics, cold: rate/width {dyn_cold:.4f}, golden rule {rule_cold:.4f}")
print(f"exact dynamics, warm: rate/width {dyn_warm:.4f}, golden rule {rule_warm:.4f}")
for T in (50.0, 100.0, 200.0, 300.0, 350.0, 400.0):
    print(f"T {T:.0f} K: J {current(T):.3e} A/cm2, local Ea {activation(current, T):.4f} eV")
print(f"J(400 K)/J(300 K) = {current(400.)/current(300.):.2f}")
print(f"J(300 K)/J(50 K) = {current(300.)/current(50.):.1f}")
print(f"Arrhenius fit 300-400 K: Ea {Ea_fit:.4f} eV, R^2 {r2:.6f}")
print(f"largest deviation of ln J from line {np.abs(lnJ-np.polyval(line, beta)).max():.4f}")
print(f"350 K capture Ea {Ea_capture:.4f} eV (explicit overlaps)")
print(f"  lattice heat {heat_lat:.4f} eV, electron heat {heat_el:.4f} eV")
print(f"classical Marcus barrier at Fermi level {(LAM+eps0)**2/(4*LAM):.4f} eV")
print(f"elastic control (no lattice coupling): Ea {Ea_elastic:.4f} eV")
print(f"350 K rates: capture L {tot[0]:.3e}, emission R {tot[3]:.3e} 1/s")
print(f"350 K rates: emission L {tot[2]:.3e}, capture R {tot[1]:.3e} 1/s")
print(f"350 K trap occupation {occ[1]:.3e}")
print(f"350 K mean energy of captured electrons {(w*E_in).sum():.4f} eV")
print(f"  below barrier top by {PHI-(w*E_in).sum():.3f} eV")
print(f"400 K over-barrier share: capture {over_in:.1e}, emission {over_out:.1e}")
print(f"tunnelling factor to trap at Fermi level {wkb_tail:.3e}")
print(f"Airy tail {airy_tail(0.0, X_TRAP):.3e}, WKB with prefactor {prefactor*wkb_tail:.3e}")
print(f"attenuation {attenuation(100.):.3f} /nm at 100 K, {attenuation(400.):.3f} /nm at 400 K")
print(f"attenuation at 350 K: WKB {attenuation(T0):.3f}, Airy {att_airy:.3f} /nm")
print(f"capture Ea, same level: {Ea_near:.4f} eV at 1 nm, {Ea_far:.4f} eV at 4 nm")
print(f"Richardson plot would report barrier {schottky_fake:.3f} eV")
print(f"image lowering {lowering:.3f} eV")
print(f"trap-free tunnelling at 300 K {direct:.2e} A/cm2")
print(f"thermionic current at 400 K {thermionic:.2e} A/cm2")
print(f"Poole-Frenkel emission at 400 K {pf_rate:.2e} 1/s, right tunnelling {t400[3]:.2e} 1/s")
print(f"  current factor if it is added {pf_factor:.4f}")
print(f"image force: tunnelling factor times {image_factor:.2f}")
print(f"field raised uniformly by {dF*10:.3f} MV/cm: current times {field_factor:.2f}")
print(f"barrier falling 0.1 meV/K: Ea {Ea_drift:.4f} eV instead of {Ea_350:.4f} eV")
print(f"mass 0.25 m_e: current at 350 K times {current(T0, mass=0.25)/current(T0):.3f}")
print(f"phonon 0.04 eV, same relaxation energy: Ea {Ea_soft:.4f} eV at 350 K")
for x in (3.0, 5.0):
    print(f"trap at {x} nm, 350 K: J {current(T0, x=x):.2e} A/cm2, "
          f"Ea {activation(lambda T: current(T, x=x), T0):.4f} eV")
print("verified")
```

Printed output:

```
film 8.0 nm, field 1.50 MV/cm, bias 1.20 V
barrier 2.0 eV, mass 0.2 m_e, trap at 4.0 nm, depth 1.5 eV
phonon 0.07 eV, relaxation 1.19 eV, S = 17.00
Gamma0 0.1 eV, areal trap density 1.0e+12 cm^-2
relative permittivity: optical 4.0, static 30.0
relaxed trap level -0.100 eV from cathode Fermi level
exact dynamics, cold: rate/width 0.1358, golden rule 0.1353
exact dynamics, warm: rate/width 0.1958, golden rule 0.1955
T 50 K: J 1.240e-09 A/cm2, local Ea 0.0000 eV
T 100 K: J 1.409e-09 A/cm2, local Ea 0.0061 eV
T 200 K: J 8.679e-09 A/cm2, local Ea 0.0842 eV
T 300 K: J 8.782e-08 A/cm2, local Ea 0.1599 eV
T 350 K: J 2.287e-07 A/cm2, local Ea 0.1870 eV
T 400 K: J 5.198e-07 A/cm2, local Ea 0.2096 eV
J(400 K)/J(300 K) = 5.92
J(300 K)/J(50 K) = 70.8
Arrhenius fit 300-400 K: Ea 0.1842 eV, R^2 0.998587
largest deviation of ln J from line 0.0374
350 K capture Ea 0.1874 eV (explicit overlaps)
  lattice heat 0.1354 eV, electron heat 0.0520 eV
classical Marcus barrier at Fermi level 0.2496 eV
elastic control (no lattice coupling): Ea -0.0035 eV
350 K rates: capture L 1.432e+00, emission R 4.846e+02 1/s
350 K rates: emission L 2.600e-02, capture R 1.403e-13 1/s
350 K trap occupation 2.946e-03
350 K mean energy of captured electrons 0.0398 eV
  below barrier top by 1.960 eV
400 K over-barrier share: capture 1.3e-15, emission 5.2e-10
tunnelling factor to trap at Fermi level 4.311e-11
Airy tail 5.172e-11, WKB with prefactor 5.153e-11
attenuation 5.468 /nm at 100 K, 5.309 /nm at 400 K
attenuation at 350 K: WKB 5.341, Airy 5.282 /nm
capture Ea, same level: 0.1778 eV at 1 nm, 0.1874 eV at 4 nm
Richardson plot would report barrier 0.357 eV
image lowering 0.232 eV
trap-free tunnelling at 300 K 1.87e-11 A/cm2
thermionic current at 400 K 1.03e-15 A/cm2
Poole-Frenkel emission at 400 K 1.53e+00 1/s, right tunnelling 5.89e+02 1/s
  current factor if it is added 1.0000
image force: tunnelling factor times 3.13
field raised uniformly by 0.060 MV/cm: current times 1.53
barrier falling 0.1 meV/K: Ea 0.2093 eV instead of 0.1870 eV
mass 0.25 m_e: current at 350 K times 0.062
phonon 0.04 eV, same relaxation energy: Ea 0.2404 eV at 350 K
trap at 3.0 nm, 350 K: J 1.11e-07 A/cm2, Ea 0.1074 eV
trap at 5.0 nm, 350 K: J 8.70e-09 A/cm2, Ea 0.1351 eV
verified
```
